# Orbital Symmetry and Tunneling Channels at Zero Transverse Wavevector: verification in Python

```python
"""
Result under test: at zero transverse wavevector, without spin-orbit coupling,
C4v about the transport axis z sorts atomic orbitals into
  Delta1: s, pz, dz2;  Delta5: (px,py), (dxz,dyz);
  Delta2: dx2-y2;      Delta2': dxy,
and transmission between different channels vanishes.
Here dz2 means d(3z^2-r^2), and x,y are normal to the axial mirrors.
D(g): orbital matrix of operation g; G: lateral reciprocal vector;
kappa: amplitude decay constant; W: vacuum barrier above the electron energy.
Hartree atomic units are used. Model parameters describe no specific material.
"""
import numpy as np
from scipy.special import lpmv
from scipy.constants import physical_constants

rng = np.random.default_rng(7)
points = rng.normal(size=(80, 3))
points /= np.linalg.norm(points, axis=1)[:, None]
names = ["s", "px", "py", "pz", "dxy", "dyz", "dxz", "dx2-y2", "dz2"]
index = {name: i for i, name in enumerate(names)}


def spd(p):
    x, y, z = p.T
    a, b, c = np.sqrt(3), np.sqrt(15), np.sqrt(5)
    return np.column_stack([
        np.ones_like(x), a*x, a*y, a*z, b*x*y, b*y*z, b*x*z,
        b*(x*x-y*y)/2, c*(2*z*z-x*x-y*y)/2])


def representation(functions, rotation):
    # A row vector times R equals the inverse rotation acting on the point.
    return np.linalg.lstsq(functions(points), functions(points @ rotation),
                           rcond=None)[0]


# Group operations and character table
c4 = np.array([[0., -1, 0], [1, 0, 0], [0, 0, 1]])
mirror = np.diag([1., -1, 1])
operations = [np.linalg.matrix_power(c4, n) @ m
              for m in (np.eye(3), mirror) for n in range(4)]


def class_index(g):
    if np.linalg.det(g) > 0:
        return {2: 0, -2: 1, 0: 2}[int(round(g[0, 0]+g[1, 1]))]
    return 3 if abs(g[0, 1]) < 0.5 else 4


table = {"Delta1": [1, 1, 1, 1, 1], "Delta1'": [1, 1, 1, -1, -1],
         "Delta2": [1, 1, -1, 1, -1], "Delta2'": [1, 1, -1, -1, 1],
         "Delta5": [2, -2, 0, 0, 0]}
channels = list(table)
chi = {c: np.array([table[c][class_index(g)] for g in operations])
       for c in channels}
for a in channels:
    for b in channels:
        assert chi[a] @ chi[b] == (8 if a == b else 0)


def projector(channel, matrices):
    return table[channel][0]/8*sum(
        x*d for x, d in zip(chi[channel], matrices))


def multiplicities(characters):
    return {c: int(round(float(chi[c] @ np.array(characters))/8))
            for c in channels}


# Classification by projection, compared with the claimed assignment
matrices = [representation(spd, g) for g in operations]
projectors = {c: projector(c, matrices) for c in channels}
claimed = {"s": "Delta1", "pz": "Delta1", "dz2": "Delta1",
           "px": "Delta5", "py": "Delta5", "dxz": "Delta5", "dyz": "Delta5",
           "dx2-y2": "Delta2", "dxy": "Delta2'"}
found = {}
for name in names:
    i = index[name]
    weights = {c: np.linalg.norm(projectors[c][:, i]) for c in channels}
    found[name] = max(weights, key=weights.get)
    assert found[name] == claimed[name]
    assert np.allclose(projectors[found[name]][:, i], np.eye(9)[:, i],
                       atol=1e-11)
for pair in (("px", "py"), ("dxz", "dyz")):
    ids = [index[n] for n in pair]
    traces = [np.trace(d[np.ix_(ids, ids)]) for d in matrices]
    assert abs(np.dot(traces, traces)/8-1) < 1e-11
spd_counts = multiplicities([np.trace(d) for d in matrices])

print("CLASSIFICATION BY PROJECTION (dimensionless)")
for name in names:
    print(f"{name:7s} -> {found[name]}")
print("spd multiplicities:", spd_counts)


# The azimuthal-number rule, tested through l=4
def harmonics(l):
    def evaluate(p):
        phi = np.arctan2(p[:, 1], p[:, 0])
        columns = []
        for m in range(l+1):
            radial = lpmv(m, l, np.clip(p[:, 2], -1, 1))
            columns.append(radial*np.cos(m*phi))
            if m:
                columns.append(radial*np.sin(m*phi))
        return np.column_stack(columns)
    return evaluate


def azimuthal_channel(m, sine):
    if m % 2:
        return "Delta5"
    base = "Delta1" if m % 4 == 0 else "Delta2"
    return base + ("'" if sine else "")


for l in range(5):
    ds = [representation(harmonics(l), g) for g in operations]
    labels = [azimuthal_channel(m, sine) for m in range(l+1)
              for sine in ((False, True) if m else (False,))]
    for c in channels:
        p = projector(c, ds)
        expected = np.diag([float(label == c) for label in labels])
        assert np.allclose(p, expected, atol=1e-8)
    counts = multiplicities([np.trace(d) for d in ds])
    print(f"l={l} multiplicities:", counts)

# Axis convention, exchanged sites and spin-orbit mixing
q = np.sqrt(0.5)
turn = np.array([[q, -q, 0], [q, q, 0], [0, 0, 1]])
swap = representation(spd, turn)[index["dxy"], index["dx2-y2"]]
assert abs(abs(swap)-1) < 1e-11
sites = np.array([[0.5, 0], [0, 0.5]])
site_characters = []
for g in operations:
    shift = sites @ g[:2, :2].T-sites
    site_characters.append(sum(np.all(np.abs(shift-np.round(shift)) < 1e-10,
                                     axis=1)))
site_counts = multiplicities(site_characters)
assert site_counts == {"Delta1": 1, "Delta1'": 0, "Delta2": 1,
                       "Delta2'": 0, "Delta5": 0}


def x_rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[1, 0, 0], [0, c, -s], [0, s, c]])


step = 1e-4
lx = (representation(spd, x_rotation(step)) -
      representation(spd, x_rotation(-step)))/(2*step)
lp = abs(lx[index["pz"], index["py"]])
ld = abs(lx[index["dz2"], index["dyz"]])
assert abs(lp-1) < 1e-6 and abs(ld-np.sqrt(3)) < 1e-6
print(f"45-degree turn: |<dxy|turn|dx2-y2>| = {abs(swap):.6f}")
print("s on two exchanged edge sites:", site_counts)
print(f"|<pz|Lx|py>| = {lp:.6f} hbar; |<dz2|Lx|dyz>| = {ld:.6f} hbar")

# Two-centre tight-binding barrier, built without using channel labels
bond_z = np.zeros((9, 9))
hops = [("s", "s", -0.03), ("s", "pz", 0.03), ("s", "dz2", -0.02),
        ("pz", "pz", 0.03), ("px", "px", -0.01), ("py", "py", -0.01),
        ("pz", "dz2", -0.03), ("px", "dxz", 0.01), ("py", "dyz", 0.01),
        ("dz2", "dz2", -0.03), ("dxz", "dxz", 0.02), ("dyz", "dyz", 0.02),
        ("dxy", "dxy", -0.005), ("dx2-y2", "dx2-y2", -0.005)]
angular = [0, 1, 1, 1, 2, 2, 2, 2, 2]
for left, right, value in hops:
    i, j = index[left], index[right]
    bond_z[i, j] = value
    bond_z[j, i] = value*(-1)**(angular[i]+angular[j])


def bond(displacement):
    u = np.array(displacement, float)
    u /= np.linalg.norm(u)
    helper = np.array([0., 0, 1]) if abs(u[2]) < 0.9 else np.array([1., 0, 0])
    e1 = np.cross(helper, u)
    e1 /= np.linalg.norm(e1)
    rotation = np.column_stack([e1, np.cross(u, e1), u])
    d = representation(spd, rotation)
    return d @ bond_z @ d.T


spacing = 0.6
inplane_scale = 0.5
onsite = np.diag([0.5]+[0.8]*3+[0.6]*5)
inplane = [(v, inplane_scale*bond(v))
           for v in ((1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0))]
upward = [(v, bond(v)) for v in
          ((sx/2, sy/2, spacing) for sx in (-1, 1) for sy in (-1, 1))]


def layer_blocks(k):
    h0 = onsite.astype(complex)
    h1 = np.zeros((9, 9), complex)
    for v, t in inplane:
        h0 += t*np.exp(1j*np.dot(k, v[:2]))
    for v, t in upward:
        h1 += t*np.exp(1j*np.dot(k, v[:2]))
    assert np.allclose(h0, h0.conj().T, atol=1e-12)
    return h0, h1


sets = {"Delta1": ["s", "pz", "dz2"], "Delta5x": ["px", "dxz"],
        "Delta5y": ["py", "dyz"], "Delta2": ["dx2-y2"], "Delta2'": ["dxy"]}
set_names = list(sets)
contact_width = 0.1


def transmission(k, layers):
    h0, h1 = layer_blocks(k)
    h = np.kron(np.eye(layers), h0)
    h += np.kron(np.eye(layers, k=1), h1)
    h += np.kron(np.eye(layers, k=-1), h1.conj().T)
    lowest = np.linalg.eigvalsh(h)[0]
    assert lowest > 0
    contacts = np.zeros(9*layers)
    contacts[:9] = contact_width/2
    contacts[-9:] = contact_width/2
    green = np.linalg.inv(-h+1j*np.diag(contacts))
    probability = contact_width**2*np.abs(green[:9, -9:])**2
    t = np.array([[sum(probability[index[i], index[j]]
                       for i in sets[a] for j in sets[b])
                   for b in set_names] for a in set_names])
    return t, lowest


h0, h1 = layer_blocks((0, 0))
for a in set_names:
    for b in set_names:
        if a != b:
            ids = np.ix_([index[n] for n in sets[a]],
                         [index[n] for n in sets[b]])
            assert np.max(np.abs(h0[ids])) < 1e-12
            assert np.max(np.abs(h1[ids])) < 1e-12
s_pz = abs(h1[index["s"], index["pz"]])
s_dz2 = abs(h1[index["s"], index["dz2"]])
px_dxz = abs(h1[index["px"], index["dxz"]])
assert min(s_pz, s_dz2, px_dxz) > 1e-5

print("MODEL BARRIER: energies in hartree, lengths in lateral period a")
print(f"onsite s,p,d = {onsite[0,0]:.2f}, {onsite[1,1]:.2f}, {onsite[4,4]:.2f}")
print(f"layer spacing = {spacing:.2f} a; contact width = {contact_width:.2f}")
print(f"in-plane hopping factor = {inplane_scale:.2f}; energy = {0.0:.1f}")
print("bond hoppings (hartree), bond along z:")
for start in range(0, len(hops), 5):
    print("  "+"; ".join(f"{a}-{b} {v:.3f}" for a, b, v in hops[start:start+5]))
print(f"interlayer |s-pz|, |s-dz2|, |px-dxz| = "
      f"{s_pz:.6f}, {s_dz2:.6f}, {px_dxz:.6f}")
for layers in (4, 6):
    t, lowest = transmission((0, 0), layers)
    cross = t.sum()-np.trace(t)
    off = t-np.diag(np.diag(t))
    assert np.max(off)/t.sum() < 1e-18
    assert np.isclose(t[1, 1], t[2, 2], rtol=1e-8, atol=0)
    print(f"{layers} layers, k=0: lowest barrier level = {lowest:.6f} hartree")
    for i, c in enumerate(set_names):
        print(f"  T({c}) = {t[i,i]:.5e}")
    print(f"  total T = {t.sum():.5e}; largest cross T/total = "
          f"{np.max(off)/t.sum():.1e}")
k_general = (0.5, 0.2)
t, lowest = transmission(k_general, 4)
off = t-np.diag(np.diag(t))
mixing = off.sum()/t.sum()
assert mixing > 1e-6
print(f"4 layers, k=({k_general[0]},{k_general[1]})/a: cross T/total = "
      f"{mixing:.5e}")

# Vacuum: leading lateral waves from group counting and from quadrature
period, barrier, thickness = 5.0, 0.2, 10.0
g0 = 2*np.pi/period
seeds = [(0, 0), (1, 0), (1, 1), (2, 0), (2, 1)]
stars = []
leading = {}
for seed in seeds:
    star = sorted({tuple(int(round(v)) for v in g[:2, :2] @ seed)
                   for g in operations})
    stars.append(star)
    fixed = [sum(np.allclose(g[:2, :2] @ v, v) for v in star)
             for g in operations]
    counts = multiplicities(fixed)
    for c in channels:
        if counts[c] and c not in leading:
            leading[c] = seed
grid = np.linspace(-7, 7, 141)
x, y = np.meshgrid(grid, grid, indexing="ij")
plane = np.column_stack([x.ravel(), y.ravel(), np.ones(x.size)])
orbitals = spd(plane)*np.exp(-np.sum(plane**2, axis=1))[:, None]
area = (grid[1]-grid[0])**2
for name in names:
    for seed, star in zip(seeds, stars):
        amplitude = max(abs(np.sum(orbitals[:, index[name]]*np.exp(
            -1j*g0*(plane[:, :2] @ np.array(v))))*area) for v in star)
        if amplitude > 1e-8:
            assert seed == leading[found[name]]
            break
    else:
        raise AssertionError("no lateral wave found")

lateral = {"Delta1": lambda x, y: 1.0,
           "Delta5": lambda x, y: np.sin(g0*x),
           "Delta2": lambda x, y: np.cos(g0*x)-np.cos(g0*y),
           "Delta2'": lambda x, y: np.sin(g0*x)*np.sin(g0*y)}
bohr_nm = physical_constants["Bohr radius"][0]*1e9
print(f"VACUUM: a = {period:.1f} bohr; W = {barrier:.2f} hartree; "
      f"thickness = {thickness:.1f} bohr")
for c, function in lateral.items():
    gnorm = g0*np.linalg.norm(leading[c])
    kappa = np.sqrt(2*barrier+gnorm**2)

    def wave(r):
        return function(r[0], r[1])*np.exp(-kappa*r[2])

    r = np.array([0.7, 1.6, 0.3])
    h = 1e-3
    laplacian = sum((wave(r+h*e)-2*wave(r)+wave(r-h*e))/h**2
                    for e in np.eye(3))
    assert abs(-0.5*laplacian+barrier*wave(r)) < 1e-5
    print(f"{c}: G star {leading[c]}, |G| = {gnorm:.5f}/bohr, "
          f"kappa = {kappa:.5f}/bohr")
    print(f"  kappa = {kappa/bohr_nm:.3f}/nm; exp(-2 kappa d) = "
          f"{np.exp(-2*kappa*thickness):.5e}")

print("ALL CHECKS PASSED")
```

It prints:

```
CLASSIFICATION BY PROJECTION (dimensionless)
s       -> Delta1
px      -> Delta5
py      -> Delta5
pz      -> Delta1
dxy     -> Delta2'
dyz     -> Delta5
dxz     -> Delta5
dx2-y2  -> Delta2
dz2     -> Delta1
spd multiplicities: {'Delta1': 3, "Delta1'": 0, 'Delta2': 1, "Delta2'": 1, 'Delta5': 2}
l=0 multiplicities: {'Delta1': 1, "Delta1'": 0, 'Delta2': 0, "Delta2'": 0, 'Delta5': 0}
l=1 multiplicities: {'Delta1': 1, "Delta1'": 0, 'Delta2': 0, "Delta2'": 0, 'Delta5': 1}
l=2 multiplicities: {'Delta1': 1, "Delta1'": 0, 'Delta2': 1, "Delta2'": 1, 'Delta5': 1}
l=3 multiplicities: {'Delta1': 1, "Delta1'": 0, 'Delta2': 1, "Delta2'": 1, 'Delta5': 2}
l=4 multiplicities: {'Delta1': 2, "Delta1'": 1, 'Delta2': 1, "Delta2'": 1, 'Delta5': 2}
45-degree turn: |<dxy|turn|dx2-y2>| = 1.000000
s on two exchanged edge sites: {'Delta1': 1, "Delta1'": 0, 'Delta2': 1, "Delta2'": 0, 'Delta5': 0}
|<pz|Lx|py>| = 1.000000 hbar; |<dz2|Lx|dyz>| = 1.732051 hbar
MODEL BARRIER: energies in hartree, lengths in lateral period a
onsite s,p,d = 0.50, 0.80, 0.60
layer spacing = 0.60 a; contact width = 0.10
in-plane hopping factor = 0.50; energy = 0.0
bond hoppings (hartree), bond along z:
  s-s -0.030; s-pz 0.030; s-dz2 -0.020; pz-pz 0.030; px-px -0.010
  py-py -0.010; pz-dz2 -0.030; px-dxz 0.010; py-dyz 0.010; dz2-dz2 -0.030
  dxz-dxz 0.020; dyz-dyz 0.020; dxy-dxy -0.005; dx2-y2-dx2-y2 -0.005
interlayer |s-pz|, |s-dz2|, |px-dxz| = 0.077640, 0.010233, 0.028258
4 layers, k=0: lowest barrier level = 0.236425 hartree
  T(Delta1) = 1.90453e-05
  T(Delta5x) = 1.47592e-10
  T(Delta5y) = 1.47592e-10
  T(Delta2) = 3.58863e-09
  T(Delta2') = 3.04184e-11
  total T = 1.90492e-05; largest cross T/total = 2.8e-30
6 layers, k=0: lowest barrier level = 0.218056 hartree
  T(Delta1) = 5.29424e-08
  T(Delta5x) = 2.51773e-16
  T(Delta5y) = 2.51773e-16
  T(Delta2) = 8.30689e-14
  T(Delta2') = 3.55085e-17
  total T = 5.29425e-08; largest cross T/total = 2.8e-30
4 layers, k=(0.5,0.2)/a: cross T/total = 2.41493e-02
VACUUM: a = 5.0 bohr; W = 0.20 hartree; thickness = 10.0 bohr
Delta1: G star (0, 0), |G| = 0.00000/bohr, kappa = 0.63246/bohr
  kappa = 11.952/nm; exp(-2 kappa d) = 3.21041e-06
Delta5: G star (1, 0), |G| = 1.25664/bohr, kappa = 1.40682/bohr
  kappa = 26.585/nm; exp(-2 kappa d) = 6.03302e-13
Delta2: G star (1, 0), |G| = 1.25664/bohr, kappa = 1.40682/bohr
  kappa = 26.585/nm; exp(-2 kappa d) = 6.03302e-13
Delta2': G star (1, 1), |G| = 1.77715/bohr, kappa = 1.88634/bohr
  kappa = 35.647/nm; exp(-2 kappa d) = 4.12545e-17
ALL CHECKS PASSED
```
